# A voltage probe on a resonant level: height, width and area, part 2

A level $\varepsilon_0$ is coupled to leads L and R and to a probe P that draws no net current. Electrons are independent, and formulas are per spin until the diode example. Reservoir $i$ has occupation $f_i$ and chemical potential $\mu_i$; $e>0$, and $I_i$ is the particle current from $i$ into the level, times $e$. We write $\delta=E-\varepsilon_0$, $\gamma=\Gamma_L+\Gamma_R$, $\Gamma=\gamma+\Gamma_P$ and $g=\Gamma_L\Gamma_R/\gamma$.

**Part (a).** Each lead is a chain with hopping $-t$, site energy zero and coupling $-w_i$ to the level. Then $E=-2t\cos k$ with $0<k<\pi$, $\Gamma_i(E)=(2w_i^2/t)\sin k$, and

$$G=\frac{1}{E-\varepsilon_0+e^{ik}\sum_iw_i^2/t},\qquad T_{ij}=\Gamma_i\Gamma_j|G|^2\quad(i\neq j).$$

For wide bands the widths are constants $\Gamma_i=2w_i^2/t$, and $|G|^2=1/(\delta^2+\Gamma^2/4)$.

**Part (b).** A dephasing probe has zero current at each energy, which gives

$$I_i=\frac eh\int\sum_{j\neq i}T_{ij}(f_i-f_j)\,dE,\qquad f_P=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\gamma},$$

$$I_L=\frac eh\int T_{\rm eff}(E)\,(f_L-f_R)\,dE,\qquad T_{\rm eff}(E)=\frac{g\,\Gamma}{\delta^2+\Gamma^2/4}.$$

**Part (c).** The peak height is $4g/\Gamma$ and the full width $\Gamma$. At fixed $\Gamma_L,\Gamma_R$ the probe raises transmission for $|\delta|>\tfrac12\sqrt{\gamma\Gamma}$ and lowers it closer in. The example has $\Gamma_L=0.5$, $\Gamma_R=1.5$ and $\Gamma_P=4$ meV, so $g=0.375$ meV, and $\Gamma=6$ meV with the probe or 2 meV without.

**Part (d).** Lead $i$ contributes $\Gamma_i|G|^2/2\pi$ to the density of states $A$ on the level:

$$A=\frac{\Gamma|G|^2}{2\pi},\qquad T_{\rm eff}=2\pi gA,\qquad \int A\,dE=1.$$

The area under $T_{\rm eff}$ is $2\pi g$, of which the direct part $T_{LR}$ has $2\pi g\,\gamma/\Gamma$. The window from $\varepsilon_0-W$ to $\varepsilon_0+W$ contains the area $4g\arctan(2W/\Gamma)$.

**Part (e), question.** With constant widths, a voltage probe has a Fermi distribution $f_P$ of given temperature and a chemical potential $\mu_P$. Only its total current vanishes. Does $\mu_P$ exist, is it unique, and how does the current compare with that for the dephasing probe?

**Solution.** The total probe current is

$$I_P=\frac eh\int\Gamma_P|G|^2\left[\Gamma_L(f_P-f_L)+\Gamma_R(f_P-f_R)\right]dE .$$

Set it to zero, and replace $|G|^2$ by $2\pi A/\Gamma$. The constant factors cancel, leaving

$$\int A\,f_P\,dE=\int A\,\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\gamma}\,dE .$$

The right side lies strictly between 0 and 1, because it averages occupations between 0 and 1 with a weight of unit area. As $\mu_P$ runs from $-\infty$ to $+\infty$, the left side rises continuously and strictly from 0 to 1. There is therefore one solution $\mu_P$.

The current from L is

$$I_L=\frac eh\int|G|^2\left[\Gamma_L\Gamma_R(f_L-f_R)+\Gamma_L\Gamma_P(f_L-f_P)\right]dE .$$

Since $|G|^2$ is proportional to $A$, the probe distribution enters only through $\int Af_P\,dE$. The condition above allows $f_P$ under this integral to be replaced by $(\Gamma_Lf_L+\Gamma_Rf_R)/\gamma$. That is the distribution of the dephasing probe, so the algebra of part (b) applies again:

$$I_L=\frac eh\int T_{\rm eff}\,(f_L-f_R)\,dE .$$

The two probes give the same charge current at any bias and for any probe temperature. The proof is written for one level and constant widths. It also works if all widths vary with energy by a common factor, since that factor only changes the weight under the integrals. It does not make the probes equivalent in other respects: a voltage probe takes in electrons at some energies and returns them at others.

A numerical root search for $\mu_P$ tested this with the widths of part (c), $\varepsilon_0=3$ meV, $\mu_L=12$ meV and $\mu_R=-8$ meV. The leads had $k_BT=1$ meV and the probe 2 meV. The result was $\mu_P=-0.53$ meV, and both probes gave 73.62 nA per spin. The spectral current of the voltage probe nevertheless reached 0.126 in units of $e/h$.

Without the probe the current is 85.18 nA. The difference is due to the finite bias window. At zero temperature the integral of $T_{\rm eff}$ runs from 11 meV below the level to 9 meV above it:

$$I_L\simeq\frac eh\,2g\left[\arctan\frac{2\times 9}{\Gamma/{\rm meV}}+\arctan\frac{2\times 11}{\Gamma/{\rm meV}}\right].$$

For $\Gamma=6$ meV the bracket is $1.249+1.305=2.554$, and for $\Gamma=2$ meV it is $1.460+1.480=2.940$. With $2g=0.75$ meV and $e/h=38.74$ nA per meV, the currents are 74.2 and 85.4 nA, close to the values at finite temperature. Only when the window is much wider than $\Gamma$ on both sides of the level does the current approach $(e/h)2\pi g=eg/\hbar$, which contains no $\Gamma_P$.

### (f) When the widths depend on energy

**Question.** Return to chains of finite hopping $t$, with $\varepsilon_0=0$ at the band centre. How does the area now depend on the probe width?

**Solution.** The steps of parts (b) and (d) hold at each energy with $\Gamma_i$ replaced by $\Gamma_i(E)$, so

$$T_{\rm eff}(E)=2\pi g(E)A(E),\qquad
g(E)=\frac{\Gamma_L(E)\Gamma_R(E)}{\Gamma_L(E)+\Gamma_R(E)} .$$

For the chains $\Gamma_i(E)=\Gamma_i\sin k$, where $\Gamma_i$ now denotes the value at the band centre. Thus $g(E)=g\sin k$. Let $a=\Gamma/4t$ and $u=\cos k$. Since $\sum_iw_i^2/t=\Gamma/2=2at$, part (a) gives

$$G^{-1}=-2t\cos k+2at\,e^{ik}=-2t\left[(1-a)u-ia\sin k\right],$$

$$|G|^{-2}=4t^2\left[(1-a)^2u^2+a^2(1-u^2)\right]=4t^2\left[a^2+(1-2a)u^2\right].$$

In the area, $2\pi g(E)A(E)=g\Gamma\sin^2k\,|G|^2$ and $|dE|=2t\,|du|$. The prefactor is $g\Gamma\,2t/4t^2=2ga$, hence

$$\int T_{\rm eff}\,dE=2ga\int_{-1}^{1}\frac{1-u^2}{a^2+(1-2a)u^2}\,du .$$

For $a<\tfrac12$ put $b=\sqrt{1-2a}$ and $J_0=\int_{-1}^1du/(a^2+b^2u^2)=(2/ab)\arctan(b/a)$. Writing $u^2=[(a^2+b^2u^2)-a^2]/b^2$ in the numerator, the integral is $J_0-(2-a^2J_0)/b^2$. Because $a^2+b^2=(1-a)^2$,

$$\frac{1}{2\pi g}\int T_{\rm eff}\,dE=\frac{a}{\pi b^2}\left[(1-a)^2J_0-2\right]
\simeq1-\left(\frac4\pi-1\right)a .$$

The last form is the leading order for small $a$, obtained with $\arctan(b/a)\simeq\pi/2-a/b$. The area now falls as the probe width grows.

The level has not lost any states from the band. A bound state outside the band would replace $e^{ik}$ by a real $\xi$ with $|\xi|<1$, and $G^{-1}=-t(\xi+1/\xi)+2at\xi=0$ would require $(2a-1)\xi^2=1$. This is impossible for $a<1$. The band states are then complete, and $\int A\,dE=1$ still holds. The area falls because a broader level samples energies where $g(E)$ is smaller.

For $t=10$ meV, the cases $\Gamma=2$ and 6 meV have $a=0.05$ and 0.15. The formula gives 0.986 and 0.958 of $2\pi g$. The numerical areas are 2.324 and 2.257 meV, against $2\pi g=2.356$ meV, which are the same fractions.

### (g) A double-barrier diode

**Question.** In a layered diode the level is a quantum-well state between two barriers, and electrons also move freely in the plane with mass $m$. Find the current density. Evaluate it with and without the probe for the widths of part (c), $m=0.067$ electron masses, a level $E_r=25$ meV above the emitter band edge, an emitter chemical potential $\mu=50$ meV and $T=77$ K. The collector is empty at these energies.

**Solution.** Let $E$ be the energy of motion across the layers, measured from the emitter band edge, and $\epsilon$ the in-plane energy. With the same mass in all layers, transmission depends on $E$ alone. In-plane states have density $m/(2\pi\hbar^2)$ per area, energy and spin, so the emitter supplies at each $E>0$

$$N(E)=\frac{m}{2\pi\hbar^2}\int_0^\infty\frac{d\epsilon}{1+e^{(E+\epsilon-\mu)/k_BT}}
=\frac{mk_BT}{2\pi\hbar^2}\ln\left(1+e^{(\mu-E)/k_BT}\right).$$

The antiderivative used is $-k_BT\ln(1+e^{(\mu-E-\epsilon)/k_BT})$. With a factor 2 for spin,

$$J=\frac{2e}{h}\int_0^\infty T_{\rm eff}(E)\,N(E)\,dE .$$

The probe may also change the in-plane momentum. The currents are linear in the occupations, and the widths do not depend on that momentum. If the emitter width is taken as constant at all $E$, the argument of part (e) therefore applies to occupations summed over it, provided that the summed probe occupation has a finite integral with the weight $A$. For a thermal probe this requires a lower limit on $E$, because its summed occupation grows as $-E$ at low energies while $A$ falls only as $1/E^2$. A real emitter has no states below its band edge. Electrons that the probe sends there cannot return to the emitter directly, so for such a probe the drop found below can be smaller or even turn into a small rise. With $\Gamma_L$ set to zero for $E<0$ and a probe at 77 K, the change is $-2.3$ % if the lower limit lies 40 meV below the band edge and $+0.7$ % if it lies 200 meV below.

If $N$ varied little across the resonance and the window were wide, $N(E_r)$ could be taken out of the integral, giving $J\simeq(2e/h)2\pi gN(E_r)=2egN(E_r)/\hbar$. Here $N(E_r)=3.52\times10^{11}$ cm$^{-2}$ and $g/\hbar=0.375\ {\rm meV}/\hbar=5.70\times10^{11}$ s$^{-1}$. Then

$$J\simeq2\,(1.602\times10^{-19}\,{\rm C})(5.70\times10^{11}\,{\rm s^{-1}})(3.52\times10^{11}\,{\rm cm^{-2}})
\simeq64\ {\rm kA/cm^2}.$$

Numerical integration gives 62.7 kA/cm$^2$ without the probe and 59.7 kA/cm$^2$ with it. The transmission peak has dropped by a factor of three, and the current by 4.8 %.

The small drop can be traced to the supply window. At zero temperature $N$ is proportional to $\mu-E$ for $0<E<\mu$. With $E_r=\mu/2$ this is $\mu/2-\delta$, and the odd term integrates to zero against the symmetric resonance. The window formula of part (d) with $W=\mu/2$ then gives the fraction $(2/\pi)\arctan(\mu/\Gamma)$ of the narrow-resonance current. This is 0.975 for $\Gamma=2$ meV and 0.924 for $\Gamma=6$ meV, a relative drop of 5.2 %.

### (h) What the diode model leaves out

**Question.** How do these numbers compare with a real GaAs diode, and which neglected effects matter most?

**Solution.** The parameters are round values in the rough regime of GaAs diodes with thin barriers, for which tens of kA/cm$^2$ is a plausible current density. The probe time $\hbar/\Gamma_P=0.165$ ps corresponds to a mobility $e\tau/m$ of about 4300 cm$^2$/Vs. That is low for clean GaAs at 77 K, so the example has strong scattering. The assumption that fails most clearly is a level unaffected by the charge in the well. This charge follows from the occupation: by part (d), lead $i$ contributes $\Gamma_i|G|^2f_i/2\pi$ to it, while the current into the empty collector is $(e/h)\int\Gamma_R|G|^2(\Gamma_Lf_L+\Gamma_Pf_P)\,dE$. Comparison gives $J=en\Gamma_R/\hbar$, so $n=J\hbar/(e\Gamma_R)=1.6\times10^{11}$ cm$^{-2}$. With conducting planes 5 and 20 nm from the well and a relative permittivity $\epsilon_r$ of about 13, and with $\epsilon_{\rm vac}$ the permittivity of vacuum, the level rises by

$$\frac{e^2n}{\epsilon_r\epsilon_{\rm vac}(1/5\,{\rm nm}+1/20\,{\rm nm})}\simeq9\ {\rm meV}.$$

At fixed bias this lowers $J$ from 59.7 to about 41 kA/cm$^2$, or by 32 %. The estimate is too large, since the raised level draws less current and so holds less charge. Solving for shift and current together gives a rise of about 7 meV and $J\simeq45$ kA/cm$^2$, a fall of 24 %. A change of bias can bring the level back to 25 meV; if the widths stay fixed, the model's current is then restored.

The other effects were sized one at a time:

- If $\Gamma_L$ grows as $\sqrt{E}$ and equals 0.5 meV at 25 meV, a dephasing probe that leaves $E$ unchanged lowers $J$ from 61.7 to 57.3 kA/cm$^2$. The drop is 7.2 % instead of 4.8 %, because $g$ now depends on energy. A probe that changes $E$ gives a different drop, since the ratio of the widths now varies.
- At 300 K, with $\mu$ held at 50 meV, $J$ goes from 83.4 to 79.9 kA/cm$^2$, a drop of about 4 %. For a collector 200 meV lower, its supply at the level is $9\times10^{-4}$ of the emitter's.
- A second level 200 meV higher, with the same widths, adds a tail of $2\times10^{-4}$ of its own peak. Interference between the levels is not included.
- Taking the relative change of the mass as $2\mu/E_g$, with a gap $E_g$ of about 1.5 eV at 77 K, gives about 7 % in the emitter at the chemical potential. In the well the energy above the band bottom includes the confinement energy, and the change can be larger.
- A bias of 200 mV over 25 nm is a mean field of 0.08 MV/cm, against a rough breakdown field of 0.4 MV/cm.

In this model, then, scattering that returns every electron hardly changes the resonant current if three conditions hold: the supply window extends much farther than $\Gamma$ on both sides of the level, the couplings vary little across the resonance, and the level stays at the same energy. The first condition fails at the peak of the current-voltage curve, where the level lies only a few widths above the emitter band edge. With constant widths the largest $J$ over all $E_r$ falls from 106 kA/cm$^2$ (at $E_r\simeq4$ meV) to 89 kA/cm$^2$ (at $E_r\simeq7$ meV), or by 16 %; with $\Gamma_L\propto\sqrt{E}$ and a dephasing probe it falls by 9 %. Away from the level the probe raises transmission, as part (c) showed.

## Computed results

```
GL, GR, GP = 0.5, 1.5, 4.0 meV; g = 0.3750 meV
Measured on the wide-band chains:
GP(meV)  peak    FWHM(meV)  area(meV)  direct area(meV)
  0.0   0.7500     2.000     2.3562     2.3562
  1.0   0.5000     3.000     2.3562     1.5708
  4.0   0.2500     6.000     2.3562     0.7854
 20.0   0.0682    22.001     2.3562     0.2142
Formula 2*pi*g = 2.3562 meV
Curves GP=0 and GP=4.0 cross at |E-e0| = 1.7321 meV
Narrow band, hopping 10.0 meV (full width 40.0 meV):
  area GP=0: 2.3237 meV; GP=4.0: 2.2570 meV
Finite bias: level 3.0, muL 12.0, muR -8.0 meV
  kT leads 1.0, kT probe 2.0 meV; muP = -0.5348 meV
  current per spin, voltage probe:   73.6226 nA
  current per spin, dephasing probe: 73.6226 nA
  current per spin, no probe:        85.1814 nA
  largest spectral probe current: 0.1258 (units e/h)
Diode: level 25.0 meV, mu 50.0 meV, T 77.0 K
  mass 0.067 m_e; hbar/GP = 0.1646 ps
  mobility for that time: 4320 cm2/Vs
  supply density per spin at level: 3.520e+11 cm^-2
  J narrow-resonance estimate: 64.256 kA/cm2
  J without probe: 62.740 kA/cm2
  J with probe: 59.702 kA/cm2; change -4.84 %
  halved energy step shifts J by 7.4e-07 %
Neglected effects:
  sqrt(E) coupling: J 61.749 -> 57.294 kA/cm2, -7.21 %
  300 K, same mu: J 83.394 -> 79.850 kA/cm2, -4.25 %
  collector/emitter supply, 300 K, 200 mV: 8.90e-04
  well to emitter 5.0 nm, to collector 20.0 nm, eps_r 12.9
  well charge 1.635e+11 cm^-2; level shift 9.17 meV
  J after first-order level shift: 40.611 kA/cm2
  second level 200 meV higher: tail/peak = 2.25e-04
  nonparabolic mass change at mu, 2*mu/gap: 7.1 % (gap 1.4 eV)
  mean field 0.080 MV/cm; rough breakdown 0.4 MV/cm
```
